# Zone-centre valence levels of wurtzite: one uncoupled doublet, two mixed

## What goes wrong without the mixing

Take a GaN film with a crystal-field energy of 10 meV and spin-orbit energies of 6 meV, both rough typical sizes. If each valence state is given a fixed orbital character and the energies are simply added, the three levels lie at 16, 4 and 0 meV, and the lowest is a pure $Z$ orbital. With the coupling that spin-orbit interaction also brings, they lie at 16.0, 10.7 and $-6.7$ meV. The upper gap falls from 12 to 5.3 meV, and both lower levels respond to light polarized along the $c$ axis. Crystal-field energies read from spectra, and predictions of how strain turns the polarization, go wrong accordingly.

Conventions: $z$ lies along $c$. Energies are electron energies, so the highest level is the valence-band top. Formulas are in Gaussian units. $\sigma_k$ are Pauli matrices. $X,Y,Z$ are real zone-centre orbitals that transform like $x,y,z$; since the crystal is polar, $Z$ may contain some $s$ character. On these orbitals

$$(L_k)_{ij}=-i\varepsilon_{kij},\qquad |{\pm1}\rangle=\mp\frac{X\pm iY}{\sqrt2},\qquad |0\rangle=Z .$$

## Stage 1: a spherical p shell

With no crystal field, let $H=\Delta\,\mathbf L\cdot\boldsymbol\sigma$. Put $\mathbf J=\mathbf L+\boldsymbol\sigma/2$. Then $\mathbf J^2=\mathbf L^2+\tfrac34+\mathbf L\cdot\boldsymbol\sigma$, so

$$\mathbf L\cdot\boldsymbol\sigma=J(J+1)-2-\tfrac34 .$$

This is $1$ for $J=\tfrac32$ and $-2$ for $J=\tfrac12$. Four states lie at $\Delta$ and two at $-2\Delta$. The splitting is $\Delta_{so}=3\Delta$, and the wurtzite result must return to it.

## Stage 2: the crystal field without spin

At $k=0$ the sixfold screw axis acts as a rotation, and the point group is $C_{6v}$. Let $K$ be the real symmetric $3\times3$ matrix of the spin-free Hamiltonian.

- Three sixfold steps take $x,y\to-x,-y$, hence $K_{xz}=K_{yz}=0$.
- The mirror $x\to-x$ gives $K_{xy}=0$.
- One step by $\varphi=60^\circ$ requires $K_{xx}=K_{xx}\cos^2\varphi+K_{yy}\sin^2\varphi$, hence $K_{xx}=K_{yy}$.

With the energy of $Z$ as zero, $K=\mathrm{diag}(\Delta_1,\Delta_1,0)=\Delta_1L_z^2$. For $\Delta_1>0$ the pair $X,Y$ is above $Z$.

## Stage 3: spin-orbit coupling in the hexagonal crystal

The operator is

$$H_{so}=\sum_k h_k\sigma_k,\qquad h_k=\frac{\hbar}{4m^2c^2}(\nabla V\times\mathbf p)_k ,$$

where $V$ is the potential energy. Since $\mathbf p=-i\hbar\nabla$, the matrix of $h_k$ between real orbitals is imaginary. It is Hermitian because $\nabla\times\nabla V=0$, so it is antisymmetric. The matrices $L_x,L_y,L_z$ span all such $3\times3$ matrices:

$$h_k=\sum_l M_{kl}L_l,\qquad M_{kl}\ \text{real}.$$

Both $\mathbf h$ and $\mathbf L$ are axial vectors. The twofold rotation contained in the sixfold axis reverses their $x$ and $y$ components and removes $M_{xz},M_{yz},M_{zx},M_{zy}$. The mirror $x\to-x$ keeps the $x$ component of an axial vector and reverses the other two, which removes $M_{xy}$ and $M_{yx}$. The sixfold step then gives $M_{xx}=M_{yy}$, as for $K$. Naming the two survivors $M_{zz}=\Delta_2$ and $M_{xx}=\Delta_3$,

$$H=\Delta_1L_z^2+\Delta_2L_z\sigma_z+\Delta_3(L_x\sigma_x+L_y\sigma_y).$$

I tested the two-constant form by integrating $\nabla V\times\mathbf p$ over a polar model, with $\hbar^2/4m^2c^2$ and the model's length and energy units set to one:

$$V=-e^{-\rho^2/2-0.8z^2}\left[1+0.3z+0.02\,\mathrm{Re}(x+iy)^6\right],$$

with $\rho^2=x^2+y^2$. The orbitals, before normalization, were $x,y$ times $(1+0.2z)e^{-0.6\rho^2-0.4z^2}$, and $(z+0.3)e^{-0.4\rho^2-0.7z^2}$. No matrix element departed from the form by more than $6\times10^{-17}$, while $\Delta_2$ and $\Delta_3$ differed by more than $10^{-3}$ in the same unit. Their ratio was $\Delta_3/\Delta_2=0.92$. These orbitals carry too little angular momentum about $c$ for the sixfold term of $V$ to contribute, so the integration tests a polar axial field; the hexagonal case rests on the symmetry argument above. The unequal $\Delta_2$ and $\Delta_3$ of the model show that setting them equal is an approximation, not a consequence of symmetry.

**Does the form survive remote bands?** Removing other bands by a transformation that respects the symmetry leaves some effective $6\times6$ Hamiltonian, so it is enough to find the most general one.

A sixfold step multiplies a state by $e^{-i\pi J_z/3}$. The four values $J_z=\pm\tfrac32,\pm\tfrac12$ give four different phases, so they cannot mix. A vertical mirror makes the blocks of $J_z$ and $-J_z$ equivalent. What remains is one real number for $|J_z|=\tfrac32$ and a Hermitian $2\times2$ matrix, with four real numbers, for $|J_z|=\tfrac12$: five in all.

Now combine time reversal, $i\sigma_y$ times complex conjugation, with the mirror $y\to-y$, whose spin part is $-i\sigma_y$. The spin factors multiply to one. Conjugation turns $X+iY$ into $X-iY$, and the mirror turns it back. Thus $|1\downarrow\rangle$ and $|0\uparrow\rangle$ are both unchanged by an antiunitary symmetry, and their coupling must be real. Four numbers are left: an energy origin, $\Delta_1$, $\Delta_2$ and $\Delta_3$. A numerical count of the matrices invariant under these operations also gives five without time reversal and four with it. Remote bands alter the constants, not the form.

## Stage 4: the two-by-two matrix

Define $L_\pm=L_x\pm iL_y$ and $\sigma_\pm=(\sigma_x\pm i\sigma_y)/2$. Then

$$L_+\sigma_-+L_-\sigma_+=\tfrac12\left[(L_x+iL_y)(\sigma_x-i\sigma_y)+(L_x-iL_y)(\sigma_x+i\sigma_y)\right].$$

The products $L_x\sigma_y$ and $L_y\sigma_x$ cancel, leaving $L_x\sigma_x+L_y\sigma_y$. This term raises one angular momentum while lowering the other, so it conserves $J_z$.

In $|1\uparrow\rangle$ neither factor can be raised, so both products vanish. The same holds for lowering in $|{-1}\downarrow\rangle$. This doublet, called $\Gamma_9$, is uncoupled:

$$E_9=\Delta_1+\Delta_2 .$$

For $J_z=\tfrac12$ the states are $|1\downarrow\rangle$, with diagonal energy $\Delta_1-\Delta_2$, and $|0\uparrow\rangle$, with energy zero. From the matrices, $L_xZ=-iY$ and $L_yZ=iX$, so $L_+Z=-(X+iY)=\sqrt2\,|1\rangle$. The block is

$$\begin{pmatrix}a&\sqrt2\,\Delta_3\\ \sqrt2\,\Delta_3&0\end{pmatrix},\qquad a=\Delta_1-\Delta_2 .$$

The block of $|{-1}\uparrow\rangle,|0\downarrow\rangle$ has the same eigenvalues. They solve $E^2-aE-2\Delta_3^2=0$:

$$E_{7\pm}=\frac{a\pm r}{2},\qquad r=\sqrt{a^2+8\Delta_3^2}.$$

**Spherical limit.** For $\Delta_1=0$, $\Delta_2=\Delta_3=\Delta>0$ we have $a=-\Delta$ and $r=3\Delta$. The levels are $E_9=E_{7+}=\Delta$ and $E_{7-}=-2\Delta$, as in stage 1.

**Strong crystal field.** For $\Delta_1\gg\Delta_2,\Delta_3>0$, expansion of the root gives $E_{7+}\approx a+2\Delta_3^2/a$, hence

$$E_9-E_{7+}\approx2\Delta_2-\frac{2\Delta_3^2}{\Delta_1-\Delta_2}.$$

The upper gap tends to $2\Delta_2$, which contains no crystal field.

As a test away from these limits, the full $6\times6$ matrix was diagonalized for 200 random sets with $|\Delta_1|<40$ meV and $\Delta_2,\Delta_3$ between 1 and 15 meV. The largest absolute difference from the formulas was $6\times10^{-14}$ meV.

## Stage 5: polarization

Write a mixed state as $u|1\downarrow\rangle+v|0\uparrow\rangle$. The second row of the block gives $\sqrt2\Delta_3u=Ev$. With $u^2+v^2=1$, the $Z$ weight is

$$w=v^2=\frac{2\Delta_3^2}{2\Delta_3^2+E^2}.$$

The product of the roots is $E_{7+}E_{7-}=-2\Delta_3^2$. Substituting it and cancelling a common factor,

$$w_+=\frac{-E_{7-}}{E_{7+}-E_{7-}}=\frac12\left(1-\frac ar\right),\qquad w_-=\frac12\left(1+\frac ar\right).$$

For an $s$-like conduction band, light polarized along $c$ reaches only the $Z$ part, with relative strength $w$. The $\pm1$ part is half $X$ and half $Y$, so each polarization normal to $c$ has strength $(1-w)/2$. These numbers share one scale if the momentum matrix elements along and across $c$ are equal, which symmetry does not require. For $\Gamma_9$, $w=0$.

The weights also give the response to the crystal field. At fixed $\Delta_2,\Delta_3$,

$$\frac{\partial E_{7\pm}}{\partial\Delta_1}=\frac12\left(1\pm\frac ar\right)=1-w_\pm .$$

## Stage 6: which level is on top?

Insert $E_9$ into the quadratic whose roots are $E_{7\pm}$:

$$(E_9-E_{7+})(E_9-E_{7-})=E_9(E_9-a)-2\Delta_3^2=2\left[\Delta_2(\Delta_1+\Delta_2)-\Delta_3^2\right].$$

Let $\Delta_2>0$. If the bracket is positive, $E_9>0$ while $E_{7-}\le0$. The second factor is then positive, so the first is too, and $\Gamma_9$ is on top. Conversely, $\Gamma_9$ on top makes both factors positive. The crossing is at

$$\Delta_1=\frac{\Delta_3^2-\Delta_2^2}{\Delta_2}.$$

For $\Delta_2=5$ and $\Delta_3=7$ meV this is $24/5=4.8$ meV, and a root search on the numerical levels finds 4.8000 meV. The top thus changes character at $\Delta_1=0$ if $\Delta_2=\Delta_3$, but not in general.

## Stage 7: reading the constants from two gaps

Two gaps cannot fix three constants. The quasi-cubic approximation sets $\Delta_2=\Delta_3=\Delta_{so}/3$ and $\Delta_1=\Delta_{cr}$. The gaps measured from $\Gamma_9$ then have sum $S$ and product $P$:

$$S=2E_9-a=\Delta_{cr}+\Delta_{so},\qquad P=2\Delta_1\Delta_2=\tfrac23\Delta_{cr}\Delta_{so}.$$

Both constants are therefore roots of $t^2-St+\tfrac32P=0$. Real roots need $S^2\ge6P$; gaps that violate this rule out the approximation. With $\Delta_2>0$, a negative root can only be $\Delta_{cr}$. If both roots are positive, the equation does not say which is which, but polarization can decide.

## The relaxed GaN film

Take $\Delta_1=10$ meV and $\Delta_2=\Delta_3=6$ meV. Then $a=4$ meV and $r=\sqrt{16+288}=17.44$ meV, so

$$E_9=16.00,\qquad E_{7+}=10.72,\qquad E_{7-}=-6.72\ \text{meV}.$$

The $Z$ weights are 0, 0.385 and 0.615. For a rough gap of 3.43 eV to $\Gamma_9$, the band-to-band wavelengths are near 360 nm; those of $\Gamma_{7+}$ and $\Gamma_{7-}$ are shorter than that of $\Gamma_9$ by 0.6 and 2.4 nm.

The gaps from $\Gamma_9$ are 5.28 and 22.72 meV, so $S=28$ meV, $P=120$ meV², and

$$t=\frac{28\pm\sqrt{784-720}}2=18\ \text{or}\ 10\ \text{meV}.$$

Exchanging the roots, with $\Delta_{cr}=18$ and $\Delta_{so}=10$ meV, leaves both gaps unchanged. But $w_+$ falls from 0.385 to 0.079. For light polarized along $c$, the strength of the middle transition divided by that of the lowest level's transition is $w_+/w_-$. It is 0.63 in the first case and 0.09 in the second, which tells them apart without an absolute scale.

## Strain as a control of the crystal field

Equal biaxial strain $\varepsilon$ in the basal plane preserves $C_{6v}$. A free surface carries no normal stress, so $2C_{13}\varepsilon+C_{33}\varepsilon_{zz}=0$. With $C_{13}/C_{33}=1/4$, $\varepsilon_{zz}=-0.5\varepsilon$. By stages 2 and 3, the form of $H$ survives: strain can shift all levels together, which is left out here, and change $\Delta_1$, $\Delta_2$ and $\Delta_3$. The changes of $\Delta_2$ and $\Delta_3$ are neglected here. To first order, with $\Delta_2,\Delta_3$ held fixed,

$$\delta\Delta_1=\mathcal D_3\varepsilon_{zz}+2\mathcal D_4\varepsilon .$$

For the rough deformation potentials $\mathcal D_3=6$ eV and $\mathcal D_4=-3$ eV this is $(-3-6)\varepsilon=-9\varepsilon$ eV.

- At $\varepsilon=-0.2\,\%$ (compression), $\Delta_1=28$ meV. $\Gamma_9$ is on top at 34.0 meV, followed by 24.9 and $-2.9$ meV.
- At $\varepsilon=+0.2\,\%$ (tension), $\Delta_1=-8$ meV. $\Gamma_{7+}$ is on top at 4.0 meV, followed by $\Gamma_9$ at $-2.0$ and $\Gamma_{7-}$ at $-18.0$ meV. The top has $w=0.82$.

The change occurs at $\varepsilon=10/9000=0.11\,\%$. In the tensile film the top level has strength 0.09 for each polarization normal to $c$, against 0.5 for $\Gamma_9$, so it emits weakly along the surface normal. At 300 K, however, $k_BT=25.9$ meV exceeds its 6 meV lead, and $\Gamma_9$ also holds holes. With Boltzmann weights on the three zone-centre levels, the mean strengths in this film are 0.30 for each polarization normal to $c$ and 0.40 along $c$. At the crossing the two top levels coincide, so the emission changes gradually. Under tension it approaches that of the top level alone once the lead of that level is well above $k_BT$ and the linewidth. Under compression the upper gap stays below $2\Delta_2=12$ meV; there the $c$-polarized part fades because $\Gamma_{7+}$ loses its $Z$ weight and $\Gamma_{7-}$ moves away.

## Where the result fails, and by how much

**Uneven basal strain.** Let it raise $X$ and lower $Y$ by $\eta$. This couples $|1\uparrow\rangle$ to $|{-1}\uparrow\rangle$ with magnitude $\eta$, so $\Gamma_9$ is no longer uncoupled. In the relaxed film the $|{-1}\uparrow\rangle$ weights of the lower levels are 0.615 and 0.385. To first order the admixed amplitude has size

$$\delta=\eta\left(\frac{0.615}{5.28}+\frac{0.385}{22.72}\right)=0.093\quad\text{for }\eta=0.7\ \text{meV}.$$

This $\eta$ belongs to a strain difference of 0.02 % and a rough potential of 3.5 eV. The $X$ and $Y$ weights should differ by about $2\delta=0.19$. Full diagonalization gives 0.590 and 0.408, a difference of 0.18, while the level moves by only 0.06 meV. In zone-centre light from the top level alone, polarization reveals the broken symmetry long before the energy does. At 300 K the zone-centre states of the middle level, which favour $Y$, are nearly as likely to hold a hole as those of the top level (Boltzmann factor 0.81), and their light cancels most of this polarization.

**A narrow polar well.** Confinement uses states away from $k_z=0$. Take a 3 nm well with infinite barriers, no in-plane wavevector, and rough hole masses along $c$ of $2.0m$ for $X,Y$ and $0.15m$ for $Z$. Without a field, both orbital types have the same sine envelopes, so each subband keeps its own two-by-two matrix. The confinement energies, 20.9 and 278.5 meV, push the levels down and change $a$ from 4 to $4+278.5-20.9=261.6$ meV. The limit of a strong crystal field in stage 4 then gives an upper gap of $12-72/261.6=11.7$ meV, as does the numerical envelope solution. In a field of 1 MV/cm the solution gives 11.8 meV. The film value was 5.3 meV.

**Beside real GaN structures.** The chosen constants are of the usual rough size for GaN, and fields near 1 MV/cm are typical of its polar wells. Among the departures from the model estimated here, confinement changes the upper gap most: it more than doubles it in this example. In a thick layer at 1 MV/cm, the electro-optic energy $(\hbar^2e^2F^2/2\mu)^{1/3}$, with reduced mass $\mu=0.18m$ from an electron mass of $0.2m$ and the $X,Y$ hole mass along $c$, is 128 meV (164 meV with the $Z$ hole mass), so the three band edges would not appear as separate steps. In a thick layer at low field, exciton binding, estimated as 27 meV for a permittivity of 9.5 with $\mu=0.18m$ taken as isotropic, lowers the transition energies by more than the upper gap; its differences among the three levels are not treated here. If $\Delta_3$ is 10 % larger than $\Delta_2$, the upper gap falls from 5.3 to 4.5 meV, while the sum $S$ stays at 28 meV and $P$ becomes 104.9 meV². The quadratic of stage 7 then returns 7.8 and 20.2 meV in place of $\Delta_1=10$ and $3\Delta_2=18$ meV, so the inferred crystal-field energy is wrong by 22 % of its true value. By comparison, an assumed 6 meV spin-orbit coupling to the conduction band moves the levels by about 0.01 meV, and at 1 MV/cm field-induced mixing with that band moves a pure $Z$ level by an estimated 0.13 meV and the mixed levels by less.

In the numerical output, D1, D2, D3 stand for $\Delta_1,\Delta_2,\Delta_3$; D3def and D4def are the deformation potentials.

## Computed results

```
Invariants: C6v only 5, with time reversal 4
Model orbitals: D3/D2 = 0.9204 (no unit)
  largest departure from the two-constant form 5.6e-17
Largest energy error, 200 random cases: 5.7e-14 meV
Crossing for D2=5, D3=7 meV: D1 = 4.8000 meV
Film input: D1=10.0, D2=6.0, D3=6.0 meV
  a = 4.000 meV, sqrt(2)*D3 = 8.485 meV
  A gap 3.430 eV
  G9  E=16.000 meV, Z weight=0.0000, x strength=0.5000, 361.47 nm
  G7+ E=10.718 meV, Z weight=0.3853, x strength=0.3074, 360.91 nm
  G7- E=-6.718 meV, Z weight=0.6147, x strength=0.1926, 359.09 nm
  G9-G7+ = 5.282 meV, G9-G7- = 22.718 meV
  sum 28.000 meV, product 120.000 meV^2
  roots from the gaps: 10.000, 18.000 meV
Exchanged pair (cr=18, so=10 meV): Z weights G7+ 0.0794, G7- 0.9206
Strain input: D3def=6.0 eV, D4def=-3.0 eV, C13/C33=0.25
  ezz/exx = -0.5000, dD1/dstrain = -9.00 eV
  strain -0.20 %: D1=28.00, E9=34.000, E7+=24.892, E7-=-2.892 meV
    Z weights G7+ 0.1041, G7- 0.8959
  strain +0.00 %: D1=10.00, E9=16.000, E7+=10.718, E7-=-6.718 meV
    Z weights G7+ 0.3853, G7- 0.6147
  strain +0.20 %: D1=-8.00, E9=-2.000, E7+=4.000, E7-=-18.000 meV
    Z weights G7+ 0.8182, G7- 0.1818
  top changes character at strain +0.1111 %
Thermal energy at 300 K: 25.85 meV
  Boltzmann factors G7+ 0.815, G7- 0.415
D3 larger by 10 %: G9-G7+ = 4.454 meV
Conduction-band spin-orbit (6 meV assumed): shift 0.0129 meV
Basal anisotropy 0.02 %, 3.5 eV: coupling 0.70 meV
  top level shift 0.0646 meV, Jz=1/2 part 0.0108
  x weight 0.5901, y weight 0.4075
Masses (free-electron mass): electron 0.2, X/Y hole 2.0, Z hole 0.15; reduced 0.1818
Exciton binding (permittivity 9.5): 27.4 meV
Field 1.0 MV/cm: electro-optic energy 128.0 meV
  Z level shift 0.132 meV (Kane energy 14 eV, dipole length 0.213 nm)
Well 3 nm, no field: confinement X/Y 20.9, Z 278.5 meV
  G9-G7 top subband gap: no field 11.725, 1 MV/cm 11.806 meV
```
